**Prange–Nee lemma: wall slope against mean potential gradient**

For a bound state ψ(z) at a single hard wall at z = 0, the program tests (ħ²/2m) ψ'(0)² = ∫ψ² (dV/dz) dz, where m is the constant mass and V the smooth potential without the wall. It asserts the lemma for three states of a non-monotonic potential by diagonalization and quadrature, and for three states of −1/z symbolically. Further assertions cover the form for two different subbands, the energy change of a displaced wall, a film with two walls, and a finite barrier with its own mass. For a self-consistent GaAs channel, the slope term and the mean gradient agree at 9.82 meV/nm, or 0.098 MV/cm, which is also (e²/ε)(N_dep + N_s/2) for depletion density N_dep and electron density N_s. The occupation-weighted sum over subbands keeps this value at 77 K and 300 K. With a 3 eV oxide barrier and a uniform force, the slope term drops to 0.905 of the force, while the energy shift per interface displacement stays at 0.999 of it. The output also sizes nonparabolicity, the image potential, depletion curvature, breakdown and tunnelling.

## Numerical check

```python
"""Prange-Nee lemma for a bound state psi(z) on z > 0 with a hard wall at z = 0:
    (hbar^2 / 2m) psi'(0)^2 = integral of psi^2 dV/dz   (mean gradient).
V is the smooth potential inside, without the wall; m is the constant mass.
'Slope term' means the left side. kin = hbar^2/2m. General tests use
Hartree atomic units (kin = 1/2); the GaAs channel uses eV and nm.
The slope comes from diagonalization, the gradient from quadrature.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy
from sympy.physics.hydrogen import R_nl


def bound_states(potential, step, kin, count):
    """Lowest states with psi = 0 at both ends of the grid."""
    inner = potential[1:-1]
    energies, vectors = eigh_tridiagonal(
        2 * kin / step**2 + inner, np.full(len(inner) - 1, -kin / step**2),
        select="i", select_range=(0, count - 1))
    states = np.zeros((len(potential), count))
    states[1:-1] = vectors / np.sqrt(step)
    return energies, states


def wall_slope(psi, step):
    """One-sided third-order derivative at the first grid point."""
    return (-11 * psi[0] + 18 * psi[1] - 9 * psi[2] + 2 * psi[3]) / (6 * step)


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


# ---------- general tests, atomic units ----------
def bump(x):
    return 0.5 * x + 2 * np.exp(-(x - 2)**2)


def bump_gradient(x):
    return 0.5 - 4 * (x - 2) * np.exp(-(x - 2)**2)


x = np.linspace(0, 25, 5001)
dx = x[1] - x[0]
e_b, s_b = bound_states(bump(x), dx, 0.5, 3)
print("Potential z/2 + 2 exp(-(z-2)^2), atomic units:")
for n in range(3):
    left = 0.5 * wall_slope(s_b[:, n], dx)**2
    right = trapezoid(s_b[:, n]**2 * bump_gradient(x), x)
    assert close(left, right, 3e-4)
    print(f" state {n}: slope term {left:.5f}, mean gradient {right:.5f} Ha/bohr")

# two different states: the energy difference enters
left = 0.5 * wall_slope(s_b[:, 0], dx) * wall_slope(s_b[:, 1], dx)
grad_01 = trapezoid(s_b[:, 0] * bump_gradient(x) * s_b[:, 1], x)
deriv_01 = trapezoid(s_b[:, 0] * np.gradient(s_b[:, 1], dx), x)
extra_01 = (e_b[0] - e_b[1]) * deriv_01
assert abs(left - grad_01 - extra_01) < 3e-4
assert abs(extra_01) > 1e-2
sign = np.sign(left)
print(f" states 0,1: slope product {sign*left:.5f} Ha/bohr")
print(f"  gradient part {sign*grad_01:.5f}, energy part {sign*extra_01:.5f} Ha/bohr")


def energy_with_wall_at(a):
    grid = np.linspace(a, 25, 5001)
    return bound_states(bump(grid), grid[1] - grid[0], 0.5, 1)[0][0]


wall_force = (energy_with_wall_at(0.01) - energy_with_wall_at(-0.01)) / 0.02
assert close(wall_force, 0.5 * wall_slope(s_b[:, 0], dx)**2, 1e-3)
print(f" state 0: dE/d(wall position) {wall_force:.5f} Ha/bohr")

# singular but allowed potential -1/z, symbolic
r = sp.symbols("r", positive=True)
for n in (1, 2, 3):
    psi = sp.expand(r * R_nl(n, 0, r, 1))
    slope_side = sp.diff(psi, r).subs(r, 0)**2 / 2
    gradient_side = sp.integrate(sp.expand(psi**2 / r**2), (r, 0, sp.oo))
    assert sp.simplify(slope_side - gradient_side) == 0
    if n == 1:
        print(f"Potential -1/z, lowest state: both sides {slope_side} Ha/bohr")

# ---------- GaAs channel, eV and nm; rough typical inputs ----------
mass, eps_s, gap = 0.067, 12.9, 1.42
eps_ox, barrier, mass_ox, oxide_nm = 9.0, 3.0, 0.25, 8.0
n_s, n_dep, n_acc = 5.0e-3, 4.5e-3, 1.0e-5      # nm^-2, nm^-2, nm^-3
breakdown = 0.4                                # MV/cm, rough
displacement = 0.3                             # nm
kin_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
kin, kin_ox = kin_free / mass, kin_free / mass_ox
force_per_charge = const.e / (const.epsilon_0 * eps_s) * 1e9   # V nm
dos = 1 / (2 * np.pi * kin)                    # per eV and nm^2, both spins
k_b = const.k / const.e                        # eV/K
z = np.linspace(0, 120, 2001)
dz = z[1] - z[0]


def subband_shares(energies, temperature):
    if len(energies) == 1:
        return np.array([1.0])
    kt = k_b * temperature

    def filling(mu):
        return dos * kt * np.logaddexp(0, (mu - energies) / kt)

    mu = brentq(lambda m: filling(m).sum() - n_s, energies[0] - 1,
                energies[0] + 1, xtol=1e-14)
    return filling(mu) / n_s


def self_consistent(temperature, count):
    density = z**2 * np.exp(-z / 2)
    density /= trapezoid(density, z)
    for _ in range(400):
        beyond = 1 - cumulative_trapezoid(density, z, initial=0)
        force = force_per_charge * (n_dep + n_s * beyond)
        potential = cumulative_trapezoid(force, z, initial=0)
        energies, states = bound_states(potential, dz, kin, count)
        share = subband_shares(energies, temperature)
        new_density = states**2 @ share
        if np.max(abs(new_density - density)) < 1e-9:
            return energies, states, share, potential, force
        density = 0.5 * (density + new_density)
    raise RuntimeError("self-consistency not reached")


energies, states, _, potential, force = self_consistent(0, 1)
psi0, e0 = states[:, 0], energies[0]
slope = wall_slope(psi0, dz)
slope_term = kin * slope**2
mean_force = trapezoid(psi0**2 * force, z)
charge_force = force_per_charge * (n_dep + n_s / 2)
assert close(slope_term, mean_force, 3e-4)
assert close(slope_term, charge_force, 3e-4)
mean_z = trapezoid(psi0**2 * z, z)
e_second = bound_states(potential, dz, kin, 2)[0][1]
fermi = n_s / dos
assert fermi < e_second - e0
print("GaAs channel, one subband:")
print(f" mass {mass} m_e, permittivity {eps_s}, gap {gap} eV")
print(f" N_s {n_s*1e14:.2e}, N_dep {n_dep*1e14:.2e} cm^-2")
print(f" acceptors {n_acc*1e21:.1e} cm^-3, depletion width {n_dep/n_acc:.0f} nm")
print(f" depletion band bending {force_per_charge*n_dep**2/(2*n_acc):.2f} eV")
print(f" hbar^2/2m {kin:.4f} eV nm^2")
print(f" level E0 {e0*1e3:.2f} meV, mean distance {mean_z:.2f} nm")
print(f" next level above E0 {1e3*(e_second-e0):.1f} meV, Fermi {fermi*1e3:.1f} meV")
print(f" wall slope {abs(slope):.5f} nm^-3/2")
print(f" slope term {slope_term*1e3:.3f} meV/nm = {slope_term*10:.4f} MV/cm")
print(f" mean gradient {mean_force*1e3:.3f} meV/nm")
print(f" (e^2/eps)(N_dep+N_s/2) {charge_force*1e3:.3f} meV/nm")

# wall moved inward at fixed potential
nodes = int(round(displacement / dz))
assert close(nodes * dz, displacement, 1e-9)
shift = bound_states(potential[nodes:], dz, kin, 1)[0][0] - e0
assert close(shift, slope_term * displacement, 0.03)
print(f" wall moved {displacement} nm: lemma {slope_term*displacement*1e3:.3f} meV")
print(f"  direct diagonalization {shift*1e3:.3f} meV")

# a local exchange potential exerts no net force on its own density
exchange = -(const.e / (4 * np.pi * const.epsilon_0 * eps_s) * 1e9
             * (3 * n_s * psi0**2 / np.pi)**(1 / 3))
exchange_force = trapezoid(psi0**2 * np.gradient(exchange, dz), z)
assert abs(exchange_force) < 1e-3 * mean_force
print(f" local exchange: depth {-exchange.min()*1e3:.1f} meV")
print(f"  |net force| / mean gradient {abs(exchange_force)/mean_force:.0e}")

# ---------- film with two hard walls ----------
film = 10.0
y = np.linspace(0, film, 2001)
dy = y[1] - y[0]
print(f"GaAs film {film:.0f} nm, two hard walls (meV/nm):")
for label, tilt in (("flat", 0.0), ("tilted", charge_force)):
    e_f, s_f = bound_states(tilt * y, dy, kin, 1)
    near = kin * wall_slope(s_f[:, 0], dy)**2
    far = kin * wall_slope(s_f[::-1, 0], dy)**2
    assert abs(near - far - tilt) < 1e-4 * near
    if tilt == 0:
        assert close(near, 2 * e_f[0] / film, 1e-4) and near > 1e-3
        print(f" flat film level {e_f[0]*1e3:.2f} meV")
    print(f" {label}: near {near*1e3:.3f}, far {far*1e3:.3f}, gradient {tilt*1e3:.3f}")

# ---------- effects left out of the one-subband hard-wall model ----------
print("Effects left out:")
for temperature in (77, 300):
    e_t, s_t, share, _, _ = self_consistent(temperature, 16)
    terms = np.array([kin * wall_slope(s_t[:, n], dz)**2 for n in range(16)])
    weighted = terms @ share
    assert close(weighted, charge_force, 1e-3)
    print(f" {temperature} K: higher subbands hold {100*(1-share[0]):.2f} %")
    print(f"  slope term: lowest {terms[0]*1e3:.3f}, weighted {weighted*1e3:.3f} meV/nm")
print(f" Fermi energy / kT at 77 K {fermi/(k_b*77):.2f}")


def soft_wall(height):
    """Uniform force for z > 0, flat barrier with its own mass for z < 0."""
    length = (kin / charge_force)**(1 / 3)
    unit = charge_force * length

    def mismatch(energy):
        ai, aip, _, _ = airy(-energy / unit)
        return kin * aip / length - np.sqrt(kin_ox * (height - energy)) * ai

    low = -ai_zeros(1)[1][0] * unit            # flat at the wall
    high = -ai_zeros(1)[0][0] * unit           # zero at the wall
    energy = brentq(mismatch, low, high, xtol=1e-16, rtol=1e-14)
    ai, aip, _, _ = airy(-energy / unit)
    inside = length * quad(lambda t: airy(t - energy / unit)[0]**2, 0, 20,
                           epsabs=1e-13, epsrel=1e-12)[0]
    decay = np.sqrt((height - energy) / kin_ox)
    norm = inside + ai**2 / (2 * decay)
    return (energy, kin * (aip / length)**2 / norm, energy * ai**2 / norm,
            inside / norm)


e_soft, term_soft, rest_soft, p_in = soft_wall(barrier)
assert close(term_soft + rest_soft, charge_force * p_in, 1e-7)
move = 0.1
dropped = charge_force * move
soft_shift = ((dropped + soft_wall(barrier - dropped)[0])
              - (-dropped + soft_wall(barrier + dropped)[0])) / (2 * move)
assert close(soft_shift, charge_force * p_in, 1e-5)
deficits = [1 - soft_wall(h)[1] / charge_force for h in (3, 30, 300, 3000)]
assert all(a > b > 0 for a, b in zip(deficits, deficits[1:]))
assert deficits[-1] < 1e-3
print(f" oxide barrier {barrier} eV, oxide mass {mass_ox} m_e, uniform force:")
print(f"  level {e_soft*1e3:.2f} meV, hard wall {soft_wall(1e7)[0]*1e3:.2f} meV")
print(f"  slope term / force {term_soft/charge_force:.4f}")
print(f"  energy shift per displacement / force {soft_shift/charge_force:.5f}")
print(f"  slope deficit at 30, 300, 3000 eV: "
      + ", ".join(f"{100*d:.3f}" for d in deficits[1:]) + " %")

alpha = (1 - mass)**2 / gap
print(f" nonparabolic mass rise at the wall, 2 alpha E0: {200*alpha*e0:.1f} %")

# image potential C/z added to the fixed channel potential
image = ((eps_s - eps_ox) / (eps_s + eps_ox) * const.e
         / (16 * np.pi * const.epsilon_0 * eps_s) * 1e9)
with_image = potential.copy()
with_image[1:] += image / z[1:]
psi_i = bound_states(with_image, dz, kin, 1)[1][:, 0]
term_image = kin * wall_slope(psi_i, dz)**2
integrand = psi_i**2 * force
integrand[1:] -= image * psi_i[1:]**2 / z[1:]**2
integrand[0] = -image * wall_slope(psi_i, dz)**2
assert close(term_image, trapezoid(integrand, z), 1e-3)
print(f" slope term change by image potential, thick oxide (permittivity {eps_ox}): "
      f"{100*(term_image/slope_term-1):.2f} %")
print(f" depletion curvature: {-100*n_acc*mean_z/(n_dep+n_s/2):.2f} %")

peak = force_per_charge * (n_dep + n_s)
print(f" peak field {peak*10:.3f} MV/cm, rough breakdown {breakdown} MV/cm")
print(f" oxide field {peak*10*eps_s/eps_ox:.3f} MV/cm")
band_exponent = 2 / peak * quad(
    lambda e: np.sqrt(max(e * (1 - e / gap), 0) / kin), 0, gap)[0]
oxide_exponent = 2 * oxide_nm * np.sqrt((barrier - e0) / kin_ox)
print(f" band-to-band tunnelling exp(-{band_exponent:.0f})")
print(f" tunnelling through {oxide_nm:.0f} nm oxide exp(-{oxide_exponent:.0f})")
print("OK")
```

Output:

```
Potential z/2 + 2 exp(-(z-2)^2), atomic units:
 state 0: slope term 1.34337, mean gradient 1.34335 Ha/bohr
 state 1: slope term 0.29013, mean gradient 0.29013 Ha/bohr
 state 2: slope term 0.15600, mean gradient 0.15599 Ha/bohr
 states 0,1: slope product 0.62430 Ha/bohr
  gradient part 0.57227, energy part 0.05203 Ha/bohr
 state 0: dE/d(wall position) 1.34261 Ha/bohr
Potential -1/z, lowest state: both sides 2 Ha/bohr
GaAs channel, one subband:
 mass 0.067 m_e, permittivity 12.9, gap 1.42 eV
 N_s 5.00e+11, N_dep 4.50e+11 cm^-2
 acceptors 1.0e+16 cm^-3, depletion width 450 nm
 depletion band bending 1.42 eV
 hbar^2/2m 0.5687 eV nm^2
 level E0 99.58 meV, mean distance 6.24 nm
 next level above E0 55.1 meV, Fermi 17.9 meV
 wall slope 0.13141 nm^-3/2
 slope term 9.820 meV/nm = 0.0982 MV/cm
 mean gradient 9.819 meV/nm
 (e^2/eps)(N_dep+N_s/2) 9.819 meV/nm
 wall moved 0.3 nm: lemma 2.946 meV
  direct diagonalization 2.908 meV
 local exchange: depth 9.8 meV
  |net force| / mean gradient 9e-06
GaAs film 10 nm, two hard walls (meV/nm):
 flat film level 56.12 meV
 flat: near 11.225, far 11.225, gradient 0.000
 tilted: near 16.868, far 7.048, gradient 9.819
Effects left out:
 77 K: higher subbands hold 0.13 %
  slope term: lowest 9.823, weighted 9.820 meV/nm
 300 K: higher subbands hold 15.07 %
  slope term: lowest 10.160, weighted 9.820 meV/nm
 Fermi energy / kT at 77 K 2.69
 oxide barrier 3.0 eV, oxide mass 0.25 m_e, uniform force:
  level 80.73 meV, hard wall 88.82 meV
  slope term / force 0.9053
  energy shift per displacement / force 0.99870
  slope deficit at 30, 300, 3000 eV: 1.068, 0.109, 0.011 %
 nonparabolic mass rise at the wall, 2 alpha E0: 12.2 %
 slope term change by image potential, thick oxide (permittivity 9.0): -3.97 %
 depletion curvature: -0.89 %
 peak field 0.133 MV/cm, rough breakdown 0.4 MV/cm
 oxide field 0.191 MV/cm
 band-to-band tunnelling exp(-132)
 tunnelling through 8 nm oxide exp(-70)
OK
```
